# Designing a triangular-field GaN drift layer for 1200 V: a numerical check

```python
"""
Triangular-field drift layer of a one-sided p+/n GaN junction.
Result under test: W = 2 V / Ec and N = eps Ec / (q W), where
V = total junction drop, Ec = allowed peak field, eps = permittivity,
W = layer thickness, N = donor density, q = elementary charge.
The field is Ec at the junction and zero at the far end of the layer.
Also sized: avalanche, doping errors, resistance and other neglected effects.
All internal quantities are in SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid, cumulative_trapezoid, solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar

q, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e
MV_CM = 1e8       # V/m in one MV/cm
PER_CM3 = 1e6     # m^-3 in one cm^-3
UM = 1e-6

V = 1200.0
Ec = 3.3 * MV_CM
eps_r = 8.9
eps = eps_r * const.epsilon_0
T = 300.0
Vt = kB * T / q


def design(voltage, peak, permittivity):
    thickness = 2 * voltage / peak
    return thickness, permittivity * peak / (q * thickness)


W, N = design(V, Ec, eps)


def field_profile(peak, doping, thickness, points=4001):
    x = np.linspace(0, thickness, points)
    return x, np.maximum(peak - q * doping * x / eps, 0.0)


def layer_voltage(peak, doping, thickness):
    x, field = field_profile(peak, doping, thickness)
    return trapezoid(field, x)


# Area under the field, and doping errors at fixed thickness
assert abs(layer_voltage(Ec, N, W) / V - 1) < 1e-6
V_heavy = layer_voltage(Ec, 1.1 * N, W)
V_light = layer_voltage(Ec, 0.9 * N, W)
V_half = layer_voltage(Ec, N, V / Ec)
V_rounded = layer_voltage(Ec, 2.2e16 * PER_CM3, 7.3 * UM)
assert abs(V_heavy / (V / 1.1) - 1) < 1e-5
assert abs(V_light / (V * (2 - 0.9)) - 1) < 1e-5
assert abs(V_half / (0.75 * V) - 1) < 1e-5

# Poisson equation with mobile electrons, integrated from the neutral side.
# Length unit: Debye length; potential unit: thermal voltage.
debye = np.sqrt(eps * Vt / (q * N))


def half_empty(s, y):
    return y[0] - np.log(2)


def full_drop(s, y):
    return y[0] - V / Vt


full_drop.terminal = True
poisson = solve_ivp(lambda s, y: [y[1], 1 - np.exp(-y[0])], (0, 1000),
                    [1e-4, 1e-4], events=(half_empty, full_drop),
                    rtol=1e-9, atol=1e-10)
W_poisson = (poisson.t_events[1][0] - poisson.t_events[0][0]) * debye
E_poisson = poisson.y_events[1][0][1] * Vt / debye
assert abs(E_poisson / Ec - 1) < 1e-4
# The electron edge is smooth over a few Debye lengths, hence one percent
assert abs(W_poisson / W - 1) < 1e-2

# On-resistance, and the least resistance when the end field may be nonzero.
# The peak field is held at Ec; an avalanche limit would shift the optimum.
mobility = 1000e-4     # m^2/(V s), rough typical value
R_on = W / (q * mobility * N)


def resistance(scaled_thickness):
    thickness = scaled_thickness * V / Ec
    doping = brentq(lambda d: layer_voltage(Ec, d, thickness) - V, 0, 5e22)
    return thickness / (q * mobility * doping)


R_formula = 4 * V**2 / (eps * mobility * Ec**3)
assert abs(resistance(2.0) / R_formula - 1) < 1e-3
best = minimize_scalar(resistance, bounds=(1.05, 2.0), method="bounded")
assert abs(best.x - 1.5) < 2e-3
assert abs(best.fun / R_formula - 27 / 32) < 1e-4
W_best = best.x * V / Ec
N_best = W_best / (q * mobility * best.fun)

# Avalanche: coefficients a exp(-b/E), rough typical values for GaN
a_n, b_n = 2e9 * 100, 37 * MV_CM
a_p, b_p = 4e6 * 100, 18 * MV_CM


def coefficients(field, b_scale=1.0):
    safe = np.maximum(field, 1e6)
    return (a_n * np.exp(-b_scale * b_n / safe),
            a_p * np.exp(-b_scale * b_p / safe))


def ionization_integral(peak, doping, thickness, b_scale=1.0, start="electron"):
    x, field = field_profile(peak, doping, thickness)
    alpha_n, alpha_p = coefficients(field, b_scale)
    D = cumulative_trapezoid(alpha_n - alpha_p, x, initial=0)
    if start == "electron":
        return trapezoid(alpha_n * np.exp(-D), x)
    return trapezoid(alpha_p * np.exp(D[-1] - D), x)


def avalanche_peak(b_scale=1.0, start="electron"):
    return brentq(lambda p: ionization_integral(p, N, W, b_scale, start) - 1,
                  2 * MV_CM, 4.2 * MV_CM)


E_av = avalanche_peak()
V_av = layer_voltage(E_av, N, W)
V_av_low = layer_voltage(avalanche_peak(0.95), N, W)
V_av_high = layer_voltage(avalanche_peak(1.05), N, W)
assert abs(avalanche_peak(start="hole") / E_av - 1) < 1e-4

# Direct solution of the current equations below avalanche
E_test = 0.95 * E_av


def electron_current_slope(x, J):
    alpha_n, alpha_p = coefficients(max(E_test - q * N * x / eps, 0.0))
    return alpha_n * J + alpha_p * (1 - J)


current = solve_ivp(electron_current_slope, (W, 0), [1.0],
                    max_step=W / 200, rtol=1e-8, atol=1e-10)
assert abs(current.y[0, -1] - (1 - ionization_integral(E_test, N, W))) < 1e-4


def redesign_condition(peak):
    thickness, doping = design(V, peak, eps)
    return ionization_integral(peak, doping, thickness) - 1


E_new = brentq(redesign_condition, 2 * MV_CM, 4.2 * MV_CM)
W_new, N_new = design(V, E_new, eps)
assert abs(layer_voltage(E_new, N_new, W_new) / V - 1) < 1e-6

# Donor ionization in the conducting state (rough mass and donor depth)
mass = 0.2 * m0
donor_depth = 0.020    # eV
Nc = 2 * (mass * kB * T / (2 * np.pi * hbar**2))**1.5
K = 0.5 * Nc * np.exp(-donor_depth / Vt)
n_free = (-K + np.sqrt(K**2 + 4 * K * N)) / 2


def neutrality(fermi):  # Fermi level in eV relative to the band edge
    ionized = N / (1 + 2 * np.exp((fermi + donor_depth) / Vt))
    return Nc * np.exp(fermi / Vt) - ionized


n_direct = Nc * np.exp(brentq(neutrality, -1.0, 0.0) / Vt)
assert abs(n_direct / n_free - 1) < 1e-6


# Tunnelling exponent of a one-band triangular barrier at the peak field.
# For the gap it is an overestimate: a two-band barrier gives a smaller exponent.
def tunnel_exponent(barrier_eV):
    return 4 * np.sqrt(2 * mass) * (barrier_eV * q)**1.5 / (3 * q * hbar * Ec)


def tunnel_quadrature(barrier_eV):
    # u = position in units of the barrier width
    width = barrier_eV / Ec
    kappa = np.sqrt(2 * mass * barrier_eV * q) / hbar
    return 2 * kappa * width * quad(lambda u: np.sqrt(1 - u), 0, 1)[0]


gap, schottky = 3.4, 1.0   # eV, rough typical values
for barrier in (gap, schottky):
    assert abs(tunnel_exponent(barrier) / tunnel_quadrature(barrier) - 1) < 1e-6

built_in = 3.0            # V, rough
T_hot = 423.0             # K
hot_factor = (T_hot / T)**2   # rough mobility law T^-2
eps_r_alt = 10.4          # rough upper value along the crystal axis
N_alt = design(V, Ec, eps_r_alt * const.epsilon_0)[1]
edge_efficiency = 0.8     # chosen; layer sized at peak field Ec, not by avalanche
V_edge = V / edge_efficiency
W_edge, N_edge = design(V_edge, Ec, eps)
R_edge = W_edge / (q * mobility * N_edge)
R_UNIT = 1e7              # mOhm cm^2 in one Ohm m^2

print(f"Input voltage: {V:.0f} V")
print(f"Input peak field: {Ec/MV_CM:.1f} MV/cm")
print(f"Input relative permittivity: {eps_r:.1f}")
print(f"Permittivity: {eps/100:.3e} F/cm")
print(f"Elementary charge: {q:.4e} C")
print(f"Thickness W: {W/UM:.2f} um = {W*100:.3e} cm")
print(f"Doping N: {N/PER_CM3:.3e} cm^-3 = {N:.3e} m^-3")
print(f"Charge per area: {q*N*W*100:.2f} uC/cm^2")
print(f"Donors per area: {N*W/1e4:.2e} cm^-2")
print(f"Field slope: {q*N/eps*UM/MV_CM:.3f} MV/cm per um")
print(f"Poisson with electrons, peak field: {E_poisson/MV_CM:.4f} MV/cm")
print(f"Poisson with electrons, width: {W_poisson/UM:.2f} um")
print(f"Debye length: {debye*1e9:.1f} nm")
print(f"Rounded design (7.3 um, 2.2e16 cm^-3) blocks: {V_rounded:.0f} V")
print(f"Doping 10% high, blocks: {V_heavy:.0f} V")
print(f"Doping 10% low, blocks: {V_light:.0f} V")
print(f"Uniform-field thickness: {V/Ec/UM:.2f} um")
print(f"That thickness at same doping blocks: {V_half:.0f} V")
print(f"Mobility (rough): {mobility*1e4:.0f} cm^2/Vs")
print(f"On-resistance, all donors ionized: {R_on*R_UNIT:.3f} mOhm cm^2")
print(f"Least-resistance thickness: {W_best/UM:.2f} um")
print(f"Least-resistance doping: {N_best/PER_CM3:.2e} cm^-3")
print(f"Least resistance / triangular: {best.fun/R_formula:.4f}")
print(f"Electron ionization a, b (rough): {a_n/100:.0e} /cm, {b_n/MV_CM:.0f} MV/cm")
print(f"Hole ionization a, b (rough): {a_p/100:.0e} /cm, {b_p/MV_CM:.0f} MV/cm")
print(f"Avalanche peak field of design: {E_av/MV_CM:.2f} MV/cm")
print(f"Avalanche voltage of design: {V_av:.0f} V")
print(f"Same, both b 5% lower: {V_av_low:.0f} V")
print(f"Same, both b 5% higher: {V_av_high:.0f} V")
print(f"Avalanche redesign for {V:.0f} V, peak field: {E_new/MV_CM:.2f} MV/cm")
print(f"Avalanche redesign, thickness: {W_new/UM:.2f} um")
print(f"Avalanche redesign, doping: {N_new/PER_CM3:.2e} cm^-3")
print(f"Built-in voltage (rough): {built_in:.0f} V, share {100*built_in/V:.2f} %")
print(f"Electron mass (rough): {mass/m0:.1f} m0")
print(f"Donor depth (rough): {donor_depth*1000:.0f} meV")
print(f"Free electrons / donors at {T:.0f} K: {n_free/N:.3f}")
print(f"On-resistance with that fraction: {R_on*N/n_free*R_UNIT:.3f} mOhm cm^2")
print(f"Mobility loss factor at {T_hot:.0f} K (rough T^-2): {hot_factor:.2f}")
print(f"Doping if relative permittivity is {eps_r_alt}: {N_alt/PER_CM3:.2e} cm^-3")
print(f"Edge efficiency (chosen): {edge_efficiency:.1f}, planar voltage {V_edge:.0f} V")
print(f"Edge-margin thickness: {W_edge/UM:.2f} um")
print(f"Edge-margin doping: {N_edge/PER_CM3:.2e} cm^-3")
print(f"Edge-margin on-resistance: {R_edge*R_UNIT:.3f} mOhm cm^2")
print(f"Tunnel exponent, gap {gap} eV (rough): {tunnel_exponent(gap):.1f}")
print(f"Tunnel exponent, Schottky {schottky} eV (rough): {tunnel_exponent(schottky):.1f}")
print("every check passed")
```

Running it gives:

```
Input voltage: 1200 V
Input peak field: 3.3 MV/cm
Input relative permittivity: 8.9
Permittivity: 7.880e-13 F/cm
Elementary charge: 1.6022e-19 C
Thickness W: 7.27 um = 7.273e-04 cm
Doping N: 2.232e+16 cm^-3 = 2.232e+22 m^-3
Charge per area: 2.60 uC/cm^2
Donors per area: 1.62e+13 cm^-2
Field slope: 0.454 MV/cm per um
Poisson with electrons, peak field: 3.3000 MV/cm
Poisson with electrons, width: 7.27 um
Debye length: 23.9 nm
Rounded design (7.3 um, 2.2e16 cm^-3) blocks: 1217 V
Doping 10% high, blocks: 1091 V
Doping 10% low, blocks: 1320 V
Uniform-field thickness: 3.64 um
That thickness at same doping blocks: 900 V
Mobility (rough): 1000 cm^2/Vs
On-resistance, all donors ionized: 0.203 mOhm cm^2
Least-resistance thickness: 5.45 um
Least-resistance doping: 1.98e+16 cm^-3
Least resistance / triangular: 0.8438
Electron ionization a, b (rough): 2e+09 /cm, 37 MV/cm
Hole ionization a, b (rough): 4e+06 /cm, 18 MV/cm
Avalanche peak field of design: 3.20 MV/cm
Avalanche voltage of design: 1131 V
Same, both b 5% lower: 1031 V
Same, both b 5% higher: 1235 V
Avalanche redesign for 1200 V, peak field: 3.18 MV/cm
Avalanche redesign, thickness: 7.55 um
Avalanche redesign, doping: 2.07e+16 cm^-3
Built-in voltage (rough): 3 V, share 0.25 %
Electron mass (rough): 0.2 m0
Donor depth (rough): 20 meV
Free electrons / donors at 300 K: 0.960
On-resistance with that fraction: 0.212 mOhm cm^2
Mobility loss factor at 423 K (rough T^-2): 1.99
Doping if relative permittivity is 10.4: 2.61e+16 cm^-3
Edge efficiency (chosen): 0.8, planar voltage 1500 V
Edge-margin thickness: 9.09 um
Edge-margin doping: 1.79e+16 cm^-3
Edge-margin on-resistance: 0.318 mOhm cm^2
Tunnel exponent, gap 3.4 eV (rough): 58.0
Tunnel exponent, Schottky 1.0 eV (rough): 9.3
every check passed
```
